# Where the Electrons at an AlGaN/GaN Interface Come From

**Q:** An undoped AlGaN barrier on GaN has a positive polarization charge of about $10^{13}$ elementary charges per cm² at the interface, and an electron gas of about the same density forms there. I take this to mean that polarization creates the electrons. The polarization charge is the gas, or at least brings it along. What is wrong with that?

**A:** Start with the signs. The interface charge is positive and the gas is negative, so they cannot be the same charge. Then count the bound charge of the whole barrier, not of one face.

Let $z$ point from the surface, $z=0$, into the wafer, with the interface at $z=t$. The layers are much wider than they are thick, so everything depends on $z$ alone. Bound charge has density

$$\rho_b=-\frac{dP}{dz}.$$

Integrate from a point $z_1$ in front of the layer to a point $z_2$ behind it, where $P=0$ at both:

$$\int_{z_1}^{z_2}\rho_b\,dz=-[P(z_2)-P(z_1)]=0 .$$

The shape of $P$ inside did not matter, so a nonuniform layer also has zero total bound charge. Uniformity decides where the charge sits. If $P=\sigma$ throughout the barrier, $P$ rises by $\sigma$ at the surface and falls by $\sigma$ at the interface. The surface therefore carries $-\sigma$ and the interface $+\sigma$.

**Q:** But GaN is polarized too. You set $P=0$ behind the barrier.

**A:** Here $P$ means the barrier's polarization minus that of GaN. On metal-face material this difference points into the wafer, so $\sigma>0$. What has been subtracted is a uniform polarization of the whole stack, with charges at the wafer's two outer faces. I assume that immobile charge already compensates those, so that GaN without a barrier has flat bands. I also hold $\sigma$ fixed, and describe the further, linear response of both materials by one permittivity $\varepsilon$.

**Q:** Even so, the positive sheet is next to the GaN and the negative one is 20 nm away. Surely the near sheet wins and pulls electrons in.

**A:** That would be right for small charged objects, whose field weakens with distance. The field of a wide sheet does not. In GaN, with fields counted positive along $+z$, the two contributions are

$$F_{\rm interface}=+\frac{\sigma}{2\varepsilon},\qquad F_{\rm surface}=-\frac{\sigma}{2\varepsilon},\qquad F_{\rm GaN}=0 .$$

Between the sheets, the interface sheet lies on the other side, so its contribution changes sign:

$$F_{\rm barrier}=-\frac{\sigma}{2\varepsilon}-\frac{\sigma}{2\varepsilon}=-\frac{\sigma}{\varepsilon}.$$

Take rough values for a barrier with somewhat over a quarter aluminium: $\sigma=2$ uC/cm², or $\sigma/e=1.248\times10^{13}$ cm⁻², and $\varepsilon=9.5\,\varepsilon_0$. A lone interface sheet would put 1.19 MV/cm into the GaN. The pair puts none there, and 2.38 MV/cm in the barrier.

The cancellation can be tested without assuming charged faces. Take 40 neutral cells, each 0.5 nm wide, and in each displace a positive sheet from a negative one. Give the cells different displacements, so that their polarizations scatter between $0.3\sigma$ and $1.7\sigma$. Adding the vacuum fields of all 80 sheets gives zero field 3 nm outside the stack, to rounding error. In the three cells examined, the average field equals $-P/\varepsilon_0$ of that cell within 0.5%.

**Q:** Could the bound charge itself carry current along the interface?

**A:** Not a steady one. It is a displacement of charge that stays within its cell. A lateral field shifts it a little further, and then it stops.

The size of the displacement is instructive. GaN has eight valence electrons per formula unit. With rough cell lengths $a=0.32$ nm and $c=0.52$ nm, a formula unit occupies $\sqrt3a^2c/4=0.0231$ nm³, which gives 347 valence electrons per nm³. Shifting them all rigidly by $\delta$ produces a polarization of $347\,e\,\delta$ per nm³. Setting this equal to $\sigma=0.1248\,e$ per nm² gives $\delta=0.36$ pm. The real displacement involves ions and is not rigid, but this is the equivalent shift: a tiny fraction of a bond length.

**Q:** Then where do the mobile electrons come from?

**A:** From something that can give up an electron and keep a positive charge. Suppose the surface has donor states at energy $E_D$ below the barrier's conduction edge. They are neutral when filled and positive when emptied. The barrier's conduction edge lies $\Delta E_C$ above that of GaN at the interface.

Polarization enters by raising the donors in energy. An electron's potential energy $U$ obeys $dU/dz=eF$. With $F=-\sigma/\varepsilon$, $U$ falls by $e\sigma t/\varepsilon$ from surface to interface. Measured from the GaN conduction edge at the interface, the donor level is therefore at

$$E_{\rm donor}=\Delta E_C+\frac{e\sigma t}{\varepsilon}-E_D .$$

In a thin barrier this is negative, and the electrons stay on the donors. Setting it to zero gives the critical thickness

$$t_c=\frac{\varepsilon(E_D-\Delta E_C)}{e\sigma}.$$

Take $E_D=1.6$ eV and $\Delta E_C=0.4$ eV, again rough values. The field must lift the level by 1.2 eV, and 2.38 MV/cm is 0.238 V/nm, so $t_c$ is about 5 nm (5.05 nm with the unrounded field).

**Q:** Once the barrier is thicker than that, do all the donors empty?

**A:** Only if there are few of them. Each transfer weakens the field that drives the next one. If $n$ electrons per unit area have moved, the surface carries $-\sigma+en$, the interface $+\sigma$, and the gas just below it $-en$. The free charge, $+en$ and $-en$, also sums to zero. The barrier field is now $(\sigma-en)/\varepsilon$ in magnitude.

For the ideal limit, put the gas at the interface and neglect its kinetic energy. Without any field, moving an electron from a donor to the GaN edge costs $E_D-\Delta E_C$. The field energy per unit area is $\tfrac12\varepsilon F^2t$. Together,

$$W(n)=n(E_D-\Delta E_C)+\frac{t(\sigma-en)^2}{2\varepsilon}.$$

Differentiate, using $d(\sigma-en)^2/dn=-2e(\sigma-en)$:

$$\frac{dW}{dn}=E_D-\Delta E_C-\frac{et(\sigma-en)}{\varepsilon}.$$

The second derivative, $e^2t/\varepsilon$, is positive, so a zero of the slope is a minimum. There

$$\sigma-en=\frac{\varepsilon(E_D-\Delta E_C)}{et}=\sigma\,\frac{t_c}{t},$$

where the last step uses the definition of $t_c$. Hence

$$n=\frac{\sigma}{e}\left(1-\frac{t_c}{t}\right)\qquad(t>t_c).$$

For $t<t_c$ the slope is already positive at $n=0$, so no electrons move. The result also requires a donor density $N$ larger than this $n$. If $N$ is smaller, transfer stops near $n=N$, unless the barrier is thick enough for its valence band to supply electrons, a case treated below.

For $t=20$ nm,

$$n=1.248\times10^{13}\left(1-\frac{5.05}{20}\right)=9.33\times10^{12}\ \text{cm}^{-2}.$$

Minimizing $W$ numerically, with the field energy summed from the fields of the charged sheets, gives the same value.

**Q:** So that explains my coincidence. The gas density is close to $\sigma/e$ although polarization did not supply the electrons.

**A:** Yes. As $t$ grows, $t_c/t$ goes to zero and $n$ approaches $\sigma/e$. At that density the barrier field would vanish and nothing would drive further transfer. In this ungated, undoped model, with $E_D>\Delta E_C$, $\sigma/e$ is a ceiling on the density. A real barrier cannot be thickened indefinitely at fixed $\sigma$: nearly half of $\sigma$ is piezoelectric, and the strain behind it relaxes through dislocations or cracks at thicknesses of tens of nanometres. The donors provide the electrons.

At 20 nm the remaining field is 0.60 MV/cm. Over 20 nm that is a drop of 1.2 eV, just what holds the donor level at the GaN edge.

**Q:** Can you separate the two roles? I would like a case with the same $\sigma$ but a different supply.

**A:** Keep $\sigma$ and $t=20$ nm, and reduce the donors from $3\times10^{13}$ to $4\times10^{12}$ cm⁻². I solved the Schrödinger and Poisson equations together for this stack, with thermal occupation of donors and subbands at 300 K and an electron mass of $0.2\,m_e$. With practically all the donors emptied, their level still lies 1.84 eV above the Fermi level. The field would take more electrons, but the donors have none left. The gas stops near $4\times10^{12}$ cm⁻², less than half of what the larger supply gives.

**Q:** And with no donors at all, the interface stays empty?

**A:** Up to a certain thickness. The barrier's own valence band is another source. Its edge lies one gap, $E_g=4.0$ eV, below the conduction edge, so replace $E_D$ by $E_g$ in the same argument. The required lift is 3.6 eV instead of 1.2 eV, and the critical thickness is three times larger, 15.14 nm. At 20 nm the ideal formula then gives

$$n=1.248\times10^{13}\left(1-\frac{15.14}{20}\right)\approx3.0\times10^{12}\ \text{cm}^{-2}.$$

Each of these electrons leaves a hole at the surface, and the estimate neglects the kinetic energy of both. Including it self-consistently, with hole masses of 1 to $2\,m_e$, gives 2.2 to $2.3\times10^{12}$ cm⁻², so here the ideal value is 30 to 40% too high. Doping and metal contacts can also supply electrons. Surface donors are thus one possible source, but some source is needed in every case.

**Q:** You neglected the kinetic energy of the gas. Is that harmless?

**A:** No. For the donor case it is larger than any of the omitted effects listed further on. The gas is confined against the interface, and its states fill up to a Fermi energy $E_F$ above the GaN edge. Transfer now stops when the donor level reaches $E_F$ rather than zero:

$$\Delta E_C+\frac{et(\sigma-en)}{\varepsilon}-E_D=E_F .$$

Move the two band energies to the right and multiply by $\varepsilon/(et)$:

$$\sigma-en=\frac{\varepsilon(E_D-\Delta E_C+E_F)}{et}.$$

Solving for $n$,

$$n=\frac{\sigma}{e}-\frac{\varepsilon(E_D-\Delta E_C+E_F)}{e^2t}.$$

The self-consistent solution at 20 nm, with the larger donor supply, has its lowest subband at 0.228 eV and $E_F=0.314$ eV. In the ideal formula, 1.2 eV accounted for a deficit of $3.15\times10^{12}$ cm⁻² below $\sigma/e$. Now 1.514 eV accounts for

$$3.15\times10^{12}\times\frac{1.514}{1.2}=3.97\times10^{12}\ \text{cm}^{-2},$$

which leaves $n=8.51\times10^{12}$ cm⁻². The full solution gives $8.54\times10^{12}$ cm⁻². The small difference is of the size expected from what the formula omits: thermal occupation of the donors, and the 7% of the gas that penetrates the barrier.

Relative to the full solution, the ideal formula is 9% too high at 20 nm. It is 21% too high at 10 nm and 6% at 30 nm. The correction contains $E_F/t$, so over this range it grows as the barrier thins, to about 27% at 7 nm. Closer to $t_c$, $E_F$ itself falls and thermal emptying takes over: by 5.5 nm the ideal formula is too low.

**Q:** What does the full solution do below the critical thickness?

**A:** At 4 nm it gives a small but nonzero density: $5\times10^{10}$ cm⁻² with the 25 nm of GaN used in the calculation, rising to about $7.5\times10^{10}$ cm⁻² for 300 nm of GaN, because so dilute a gas spreads over tens of nanometres. The donor level is $1.2-4\times0.238\approx0.25$ eV below the GaN edge, and at 300 K a few donors are thermally emptied. The density of emptied donors varies as $e^{-(E_F-E_{\rm donor})/kT}$. In thick GaN the dilute gas is held only by its own field $en/\varepsilon$. Treated classically, the field energy density at the interface, $e^2n^2/2\varepsilon$, equals the gas pressure there, $kT$ times a volume density proportional to $e^{E_F/kT}$, so $n^2\propto e^{E_F/kT}$. The gas density equals the density of emptied donors, and multiplying the two relations cancels $E_F$: $n^3\propto e^{E_{\rm donor}/kT}$. The density therefore carries a factor of about $e^{-0.25/(3\times0.026)}\approx0.04$. Temperature thus rounds off the sharp threshold.

**Q:** How near is all this to a real transistor wafer?

**A:** A density near $10^{13}$ cm⁻² is typical of such AlGaN/GaN structures. With a rough mobility of 1500 cm²/Vs, the model's sheet resistance is $1/(en\mu)\approx500$ ohm per square, also an ordinary size. Only the mobile $n$ enters it.

One assumption open to doubt is the single donor level. Real surfaces can have states spread in energy, and they change with treatment and coating. Changing $E_D$ by 0.3 eV at fixed $E_F$ moves $n$ by $3.15\times10^{12}\times0.3/1.2\approx0.8\times10^{12}$ cm⁻², about 9%. A gate replaces this surface condition by one set by the metal and the applied voltage. The value of $\sigma$ matters at least as much: published parameter sets differ by about 20% at this composition, and a 10% change in $\sigma$ moves $n$ by 14%.

Several other effects are smaller for these numbers:

- Exchange between the electrons lowers their energy. An estimate for an infinitely thin gas, without feedback on $E_F$, raises $n$ by about 2%; a self-consistent local-density treatment of the gas with its finite thickness gives about 1%.
- Barrier doping of $10^{17}$ cm⁻³ adds half its sheet density, $10^{11}$ cm⁻², or about 1%. The half arises because the dopants are spread evenly between surface and interface.
- The field also strains the crystal. With a rough piezoelectric constant of 1 C/m² and stiffness of 400 GPa, this acts like a 3% larger permittivity and lowers $n$ by about 1%.
- The permittivity 9.5 is the in-plane static value of GaN. The fields here point along the c axis, where about 10.4 is reported; that value gives $t_c=5.5$ nm and lowers $n$ by about 4%.
- A 10% heavier electron raises $n$ by 0.4%. Heating from 300 to 500 K, with all material parameters held fixed, also raises it by 0.4%.

The fields in this ungated equilibrium stay below a rough breakdown field of 3 MV/cm. The ideal barrier field, 0.60 MV/cm, is a fifth of it, and the self-consistent one, 0.75 MV/cm in mid-barrier and 0.86 MV/cm next to the interface, a quarter or slightly more. The field in the GaN is largest right at the interface, where $en/\varepsilon\approx1.6$ MV/cm is reduced to 1.5 MV/cm by the 7% of the gas inside the barrier. That is half the breakdown field, and it falls off within a few nanometres as the gas screens it. A large drain voltage adds fields that this model does not contain.

**Q:** One thing still bothers me. How does an electron get from the surface to the interface through 20 nm of barrier?

**A:** Energy minimization says where equilibrium lies, not how fast it is reached. Near the final state, the estimated tunnelling probability is about $10^{-35}$ per attempt with a parabolic band, or about $10^{-31}$ with a two-band dispersion in the gap. Thermal emission over the barrier takes a time of order $e^{E_D/kT}/\nu$. With a rough attempt rate $\nu=10^{13}$ s⁻¹, that is about $10^{14}$ s at 300 K, but only $10^{-7}$ s at 1300 K, a temperature in the range used for growing such layers.

In this estimate the emission time reaches 1000 s near 500 K. Thermally assisted tunnelling through the tilted top of the barrier shortens the 300 K time to a few $10^{10}$ s and lowers that temperature to about 460 K. These times leave out the attraction of the electron to the positive donor it leaves, which lowers the barrier by roughly $2\sqrt{e^3F/4\pi\varepsilon}\approx0.2$ eV and shortens the 300 K time to about $10^{9}$ s. Staying in equilibrium is also much faster than emptying a given donor. Moving only $kT\varepsilon/(e^2t)\approx10^{11}$ cm⁻² electrons shifts the donor level by $kT$, and some $2\times10^{13}$ cm⁻² filled donors share that task, so the density relaxes about 200 times faster than the emission time. A cooling wafer would therefore follow equilibrium down to roughly 350 to 400 K, or lower if light or leakage through defects helps the exchange. With material parameters held fixed, the equilibrium densities at 500 K and 300 K differ by only 0.4%, so the 300 K value remains a good description. A barrier that started cold with all donors filled would still transfer part of the charge. At the starting field of 2.38 MV/cm, direct tunnelling takes only about 0.02 s per donor, and with thermal assistance about 60% of the equilibrium density would build up within 1000 s at 300 K. The transfer slows steeply as the field falls: reaching 95% takes a few years in this estimate, or days to weeks with the donor's attraction included. All these times depend exponentially on rough inputs. The numerical output below lists most of the values used here.

## Values computed for the example and the checks

```
Bound sheet charge sigma: 2 uC/cm2
sigma/e: 1.248e+13 cm^-2
Relative permittivity: 9.5
Donor depth E_D: 1.6 eV
Conduction band offset: 0.4 eV
Barrier gap: 4 eV
Barrier thickness: 20 nm
Surface donor density: 3.00e+13 cm^-2
Electron mass: 0.2 m_e
Temperature: 300 K
GaN cell a (rough): 0.32 nm
GaN cell c (rough): 0.52 nm
Valence-electron shift equivalent to sigma: 0.36 pm
Barrier field, no free charge: 2.38 MV/cm
GaN field, no free charge: 0.000 MV/cm
GaN field if +sigma stood alone: 1.19 MV/cm
Barrier drop, no free charge: 4.76 eV
Critical thickness, donors: 5.05 nm
Critical thickness, valence band: 15.1 nm
Ideal n, donors, 20 nm: 9.333e+12 cm^-2
Minimized-energy n, 20 nm: 9.333e+12 cm^-2
Ideal n, valence band only, 20 nm: 3.033e+12 cm^-2
Ideal barrier field after transfer: 0.6 MV/cm
t = 4 nm: ideal n 0.000e+00, self-consistent n 5.346e+10 cm^-2
t = 10 nm: ideal n 6.183e+12, self-consistent n 5.124e+12 cm^-2
t = 20 nm: ideal n 9.333e+12, self-consistent n 8.539e+12 cm^-2
t = 30 nm: ideal n 1.038e+13, self-consistent n 9.802e+12 cm^-2
Ideal formula excess at 20 nm: 9.3 %
E_F above GaN edge, 20 nm: 0.314 eV
Lowest subband above GaN edge: 0.228 eV
n from formula with E_F: 8.510e+12 cm^-2
Mean electron depth in GaN: 2.32 nm
Electron fraction inside barrier: 7.21 %
Few donors: supply: 4.00e+12 cm^-2
Few donors: level above E_F: 1.84 eV
Mobility (rough): 1500 cm2/Vs
Sheet resistance: 487 ohm per square
n change, 300 to 500 K: 0.43 %
n change, mass +10%: 0.37 %
Exchange, upper size of n rise: 2.17 %
Barrier doping (rough): 1.0e+17 cm^-3
n rise from barrier doping: 1.17 %
n fall from electromechanics: 1.10 %
Breakdown field (rough): 3 MV/cm
Field/breakdown before transfer: 0.793
Field/breakdown after transfer: 0.2
log10 tunnelling probability: -35.0
Attempt rate (rough): 1e+13 1/s
Donor emission time at 300 K: 7.6e+13 s
Donor emission time at 1300 K: 1.6e-07 s
Temperature for 1000 s emission: 504 K
```
